**Screening of a point charge in a two-dimensional electron gas**

The program tests the static linear-response potential $V=V_{TF}+V_F$ of a weak charge in a layer of zero thickness, in Hartree atomic units and per unit charge. Here $r$ is the in-plane distance, $k_F$ the Fermi wave number and $q_s=2$ the screening wave number. The Thomas-Fermi part tends to $1/(q_s^2r^3)$ and the Friedel part to $-q_s\sin(2k_Fr)/[(2k_F+q_s)^2r^2]$. Assertions compare the Thomas-Fermi potential from a direct Bessel transform, an image integral and a closed form, and compare the unscreened charge with the flux through a cylinder. Others check $q_s$ by counting states, the Lindhard factor by principal-value integration, and the Friedel tail out to about 10,000 bohr. A further group confines the field lines between walls and asserts that the Thomas-Fermi potential becomes a sum of exponentially decaying terms, which at 10 bohr returns to the open-layer value when the walls are 200 bohr apart. For $r_s=1$ bohr the output shows a Thomas-Fermi potential of $2.4\times10^{-4}$ hartree at 10 bohr, where the Yukawa form with the same $q_s$ gives $2.1\times10^{-10}$. The full potential first changes sign at 2.59 bohr.

## Numerical verification

```python
"""Static screening of a weak point charge in a two-dimensional electron gas.

Result under test (Hartree atomic units, potential per unit impurity charge):
  Thomas-Fermi part  V_TF(r) -> 1/(q_s^2 r^3)
  Friedel part       V_F(r)  -> -q_s sin(2 k_F r)/((2 k_F + q_s)^2 r^2)
  full linear-response (random-phase) potential V = V_TF + V_F
q_s: screening wave number, k_F: Fermi wave number, r: in-plane distance,
z: height above the layer, L: distance between walls that no field line crosses.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, k0, struve, y0

r_s = 1.0
k_F = np.sqrt(2.0) / r_s
q_s = 2.0
A = 2 * k_F + q_s
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9
hartree_meV = constants.physical_constants["Hartree energy in eV"][0] * 1e3
nodes, weights = np.polynomial.legendre.leggauss(24)


def bessel_transform(spectrum, r, start=0.0, pieces=80):
    """Integral of q J0(q r) spectrum from start to infinity.

    Half-period pieces are summed; repeated averaging of the partial sums
    handles the alternating tail. The variable u = sqrt(q - start) removes
    a square-root onset at the lower limit.
    """
    edges = np.sqrt(np.pi / r * np.arange(pieces + 1))
    half = (edges[1:] - edges[:-1]) / 2
    middle = (edges[1:] + edges[:-1]) / 2
    u = middle[:, None] + half[:, None] * nodes
    q = start + u**2
    values = spectrum(q, u) * q * j0(q * r) * 2 * u
    sums = np.cumsum(half * (values @ weights))[pieces // 2:]
    while len(sums) > 1:
        sums = (sums[1:] + sums[:-1]) / 2
    return sums[0]


def phi_tf(r, z=0.0):
    """Thomas-Fermi potential as an integral over image dipoles."""
    def integrand(t):
        s = t + z
        return np.exp(-q_s * t) * s / (r * r + s * s)**1.5
    return quad(integrand, 0, 40 / q_s, epsabs=0, epsrel=1e-10, limit=200)[0]


def v_tf_closed(r):
    x = q_s * r
    return 1 / r - q_s * np.pi / 2 * (struve(0, x) - y0(x))


# Screening wave number from counting plane-wave states in a periodic box
box = 1000.0
integers = np.arange(-330, 331)
energies = (2 * np.pi / box)**2 * (integers[:, None]**2 + integers**2) / 2
states = 2 * np.count_nonzero((energies > 1.0) & (energies <= 2.0))
q_s_counted = 2 * np.pi * states / box**2
assert abs(q_s_counted / q_s - 1) < 5e-3

# Potential across the slab by finite differences, against the Fourier formula


def slab_solution(q, L, n=800):
    h = L / 2 / n
    M = np.diag(np.full(n + 1, -2 / h - q * q * h))
    M += np.diag(np.full(n, 1 / h), 1) + np.diag(np.full(n, 1 / h), -1)
    M[0, 0] = -1 / h - q * q * h / 2 - q_s
    M[n, n] = -1 / h - q * q * h / 2
    source = np.zeros(n + 1)
    source[0] = -2 * np.pi
    return np.linalg.solve(M, source)[0]


for q in (0.3, 1.0, 2.0):
    formula = 2 * np.pi / (q * np.tanh(q * 1.0) + q_s)
    assert abs(slab_solution(q, 2.0) / formula - 1) < 1e-3
open_fd = slab_solution(1.0, 40.0)
assert abs(open_fd / (2 * np.pi / (1.0 + q_s)) - 1) < 1e-3

# Thomas-Fermi potential: Bessel transform, image integral and closed form
for r in (1.0, 3.0, 10.0):
    direct = bessel_transform(lambda q, u: 1 / (q + q_s), r)
    assert abs(direct / phi_tf(r) - 1) < 1e-6
    assert abs(v_tf_closed(r) / phi_tf(r) - 1) < 1e-6
two_terms = (1 - 9 / (q_s * 20)**2) / (q_s**2 * 20**3)
assert abs(phi_tf(20.0) / two_terms - 1) < 1.5e-4
slopes = {}
for r in (10.0, 100.0):
    slopes[r] = np.log(phi_tf(1.01 * r) / phi_tf(r / 1.01)) / (2 * np.log(1.01))
assert abs(slopes[100.0] + 3) < 2e-3

# Field lines: far field, landing field and flux through a cylinder wall
far = phi_tf(200.0, 200.0) / (200 / (q_s * (2 * 200.0**2)**1.5))
assert abs(far - 1) < 0.01
landing = (phi_tf(50.0, 0.01) - phi_tf(50.0)) / 0.01
assert abs(landing / (q_s * phi_tf(50.0)) - 1) < 1e-3
assert abs(landing * q_s * 50**3 - 1) < 5e-3
R = 10.0


def radial_field(z):
    return -(phi_tf(R + 0.01, z) - phi_tf(R - 0.01, z)) / 0.02


flux_charge = R * quad(radial_field, 0, np.inf, epsabs=1e-8, epsrel=1e-6)[0]
screening = quad(lambda r: q_s * r * v_tf_closed(r), 0, R, limit=200)[0]
unscreened = 1 - screening
assert abs(flux_charge / unscreened - 1) < 1e-4
assert abs(unscreened * q_s * R - 1) < 0.02

# Same electrons between walls that confine the field lines


def wall_modes(L, count):
    c = q_s * L / 2
    y = np.array([brentq(lambda v: v * np.sin(v) - c * np.cos(v),
                         n * np.pi, (n + 0.5) * np.pi) for n in range(count)])
    kappa = 2 * y / L
    return kappa, 2 * kappa / (np.tan(y) + y / np.cos(y)**2)


def v_walled(r, modes):
    return np.sum(modes[1] * k0(modes[0] * r))


L_wall = 2.0
near_walls = wall_modes(L_wall, 40)
for r in (3.0, 6.0, 10.0):
    direct = bessel_transform(
        lambda q, u: 1 / (q * np.tanh(q * L_wall / 2) + q_s), r)
    assert abs(direct / v_walled(r, near_walls) - 1) < 1e-4
far_walls = wall_modes(200.0, 400)
v_far_walls = v_walled(10.0, far_walls)
assert abs(v_far_walls / phi_tf(10.0) - 1) < 2e-3
unscreened_walled = quad(lambda r: q_s * r * v_walled(r, near_walls),
                         R, R + 40, epsabs=0, epsrel=1e-8, limit=200)[0]

# Lindhard factor from its definition (principal-value integral)


def lindhard_factor(q):
    return 1.0 if q <= 2 * k_F else 1 - np.sqrt(1 - (2 * k_F / q)**2)


def lindhard_definition(q):
    def chord(k):
        return 2 * np.sqrt(max(k_F**2 - k * k, 0.0))
    if q < 2 * k_F:
        value = quad(chord, -k_F, k_F, weight="cauchy", wvar=-q / 2,
                     limit=400)[0]
    else:
        value = quad(lambda k: chord(k) / (k + q / 2), -k_F, k_F, limit=400)[0]
    return value / (np.pi * q)


for q in (0.5 * k_F, 1.5 * k_F, 2.2 * k_F, 4 * k_F):
    assert abs(lindhard_definition(q) - lindhard_factor(q)) < 1e-5

# Friedel part: the whole difference from Thomas-Fermi lies at q > 2 k_F


def onset(q, u):
    return u * np.sqrt(q + 2 * k_F) / q


def friedel_spectrum(q, u):
    s = onset(q, u)
    return q_s * s / ((q + q_s * (1 - s)) * (q + q_s))


def v_friedel(r):
    return bessel_transform(friedel_spectrum, r, 2 * k_F)


def v_full(r):
    return phi_tf(r) + v_friedel(r)


low = quad(lambda q: q * j0(5 * q) / (q + q_s), 0, 2 * k_F, epsabs=1e-12)[0]
high = bessel_transform(lambda q, u: 1 / (q + q_s * (1 - onset(q, u))),
                        5.0, 2 * k_F)
assert abs(low + high - v_full(5.0)) < 1e-8

friedel_rows = []
for target in (100, 1000, 10000):
    m = round(2 * k_F * target / (2 * np.pi))
    r = (2 * m + 0.5) * np.pi / (2 * k_F)      # here sin(2 k_F r) = 1
    value = v_friedel(r)
    ratio = value / (-q_s / (A**2 * r**2))
    predicted = 1 + 2 * q_s * np.cos(np.pi / 4) / (A * np.sqrt(np.pi * k_F * r))
    assert abs(ratio - predicted) < 2 / r
    friedel_rows.append((r, value, ratio, predicted))
(r1, v1), (r2, v2) = friedel_rows[1][:2], friedel_rows[2][:2]
friedel_power = np.log(v2 / v1) / np.log(r2 / r1)
assert abs(friedel_power + 2) < 0.01
charge_wave = bessel_transform(
    lambda q, u: friedel_spectrum(q, u) * q / (2 * np.pi), r2, 2 * k_F)
charge_ratio = charge_wave / (-k_F * q_s / (np.pi * A**2 * r2**2))
assert abs(charge_ratio - 1) < 0.01

# First sign change of the full potential
grid = np.linspace(0.5, 15.0, 291)
full_grid = np.array([v_full(r) for r in grid])
changes = np.nonzero(full_grid[1:] * full_grid[:-1] < 0)[0]
assert len(changes) > 3
first_zero = brentq(v_full, grid[changes[0]], grid[changes[0] + 1])

print(f"r_s = {r_s:.1f} bohr, k_F = {k_F:.5f} /bohr")
print(f"q_s = {q_s:.1f} /bohr; from state counting {q_s_counted:.4f} /bohr")
print(f"screening length 1/q_s = {1/q_s:.2f} bohr = {bohr_nm/q_s:.5f} nm")
print("Potentials per unit charge, hartree:")
print("r/bohr   V_TF        V_F         V_full      Yukawa")
for r in (1.0, 2.0, 5.0, 10.0, 20.0):
    print(f"{r:5.0f} {phi_tf(r):11.3e} {v_friedel(r):11.3e} "
          f"{v_full(r):11.3e} {np.exp(-q_s*r)/r:11.3e}")
print(f"V_TF(10 bohr) = {phi_tf(10.0)*hartree_meV:.3f} meV")
print(f"r^-3 law at 10 bohr = {1/(q_s**2*1000):.3e} hartree")
for r, slope in slopes.items():
    print(f"log-log slope of V_TF at {r:.0f} bohr = {slope:.4f}")
print(f"far field / dipole form at r=z=200 bohr = {far:.4f}")
print(f"Thomas-Fermi landing field at 50 bohr = {landing:.4e} a.u.")
print(f"1/(q_s r^3) at 50 bohr = {1/(q_s*50**3):.4e} a.u.")
print(f"Thomas-Fermi unscreened charge within 10 bohr = {unscreened:.5f} Z")
print(f"same from flux through cylinder = {flux_charge:.5f} Z")
print(f"estimate 1/(q_s R) = {1/(q_s*R):.5f} Z")
print(f"walls L = {L_wall:.0f} bohr: kappa_0 = {near_walls[0][0]:.5f} /bohr")
for r in (5.0, 10.0, 20.0):
    print(f"walled V_TF({r:.0f} bohr) = {v_walled(r, near_walls):.3e} hartree")
print(f"walled Thomas-Fermi unscreened charge, 10 bohr = {unscreened_walled:.3e} Z")
print(f"walls L = 200 bohr: V_TF(10 bohr) = {v_far_walls:.4e} hartree")
print(f"open layer:         V_TF(10 bohr) = {phi_tf(10.0):.4e} hartree")
print("Friedel part where sin(2 k_F r) = 1:")
print("r/bohr     V_F/hartree  ratio to r^-2 law  two-term ratio")
for r, value, ratio, predicted in friedel_rows:
    print(f"{r:9.2f} {value:12.4e} {ratio:12.5f} {predicted:12.5f}")
print(f"power of r between last two rows = {friedel_power:.4f}")
print(f"charge wave / its r^-2 law, last row = {charge_ratio:.5f}")
print(f"Friedel coefficient q_s/(2k_F+q_s)^2 = {q_s/A**2:.5f} a.u.")
print(f"envelope equals r^-3 tail at r = {A**2/q_s**3:.3f} bohr")
print(f"first sign change of V_full at r = {first_zero:.3f} bohr")
print(f"sign changes between 0.5 and 15 bohr = {len(changes)}")
print("verified")
```

Output:

```
r_s = 1.0 bohr, k_F = 1.41421 /bohr
q_s = 2.0 /bohr; from state counting 2.0001 /bohr
screening length 1/q_s = 0.50 bohr = 0.02646 nm
Potentials per unit charge, hartree:
r/bohr   V_TF        V_F         V_full      Yukawa
    1   1.188e-01  -6.862e-02   5.022e-02   1.353e-01
    2   2.262e-02   1.949e-02   4.211e-02   9.158e-03
    5   1.852e-03  -3.921e-03  -2.069e-03   9.080e-06
   10   2.447e-04   1.653e-05   2.612e-04   2.061e-10
   20   3.108e-05  -1.000e-05   2.107e-05   2.124e-19
V_TF(10 bohr) = 6.658 meV
r^-3 law at 10 bohr = 2.500e-04 hartree
log-log slope of V_TF at 10 bohr = -2.9589
log-log slope of V_TF at 100 bohr = -2.9996
far field / dipole form at r=z=200 bohr = 0.9987
Thomas-Fermi landing field at 50 bohr = 3.9964e-06 a.u.
1/(q_s r^3) at 50 bohr = 4.0000e-06 a.u.
Thomas-Fermi unscreened charge within 10 bohr = 0.04964 Z
same from flux through cylinder = 0.04964 Z
estimate 1/(q_s R) = 0.05000 Z
walls L = 2 bohr: kappa_0 = 1.07687 /bohr
walled V_TF(5 bohr) = 7.857e-04 hartree
walled V_TF(10 bohr) = 2.575e-06 hartree
walled V_TF(20 bohr) = 3.854e-11 hartree
walled Thomas-Fermi unscreened charge, 10 bohr = 5.000e-05 Z
walls L = 200 bohr: V_TF(10 bohr) = 2.4480e-04 hartree
open layer:         V_TF(10 bohr) = 2.4469e-04 hartree
Friedel part where sin(2 k_F r) = 1:
r/bohr     V_F/hartree  ratio to r^-2 law  two-term ratio
   100.52  -8.7293e-06      1.02818      1.02772
  1000.20  -8.6506e-08      1.00880      1.00879
 10001.48  -8.5999e-10      1.00278      1.00278
power of r between last two rows = -2.0026
charge wave / its r^-2 law, last row = 1.00278
Friedel coefficient q_s/(2k_F+q_s)^2 = 0.08579 a.u.
envelope equals r^-3 tail at r = 2.914 bohr
first sign change of V_full at r = 2.593 bohr
sign changes between 0.5 and 15 bohr = 12
verified
```
